Dear colleague,

Friction tips your test disc so that the slurry gap under it widens in the direction of the pad's motion, and a widening gap draws the slurry pressure below ambient. I derive here the tilt, the suction at your pressure taps, and the conditions under which the central suction is independent of the radius of the disc.

1. Premises and conventions

Let x point along the motion of the pad, y across it and z upward, with x = y = 0 under the centre of the disc and r² = x² + y². The disc has radius R. Its leading edge, where the pad enters, is at x = −R. The slurry pressure p is measured from ambient, and s = −p is the suction. Angle brackets denote an average over the face of the disc. With x = r cos θ one finds ⟨x⟩ = 0 and ⟨x²⟩ = ⟨r²⟩/2 = R²/4.

The model has five premises.

(a) The disc is rigid and flat. It is held by a frictionless pivot on its axis, at a height H > 0 above its face. The whole load πR²P, weight included, is applied at the pivot. The holder keeps the pivot from moving sideways and the disc from spinning, and leaves the disc free to sink and to tilt.

(b) The pad has a flat, rigid, impermeable base at z = 0, which moves at a uniform speed U. The base carries asperities of unloaded height d, which act as independent linear springs of stiffness K per unit area. Where the face is at height h above the base, the contact pressure, counted per unit area of the face, is q = K(d − h). Contact is maintained over the whole face, so that 0 < h < d.

(c) The asperities exert on the face a tangential stress fq in the direction of the pad's motion, with a constant friction coefficient f.

(d) The slurry is an incompressible Newtonian liquid of viscosity μ. It fills the gap without cavitating, does not slip on the base or the face, and obeys the thin-film equations without inertia or gravity. The asperities neither obstruct its flow nor shield the face from its pressure, and the taps do not disturb it. The rim is flooded, with p = 0 at r = R.

(e) The state is steady and symmetric about the line y = 0. The tilt is small enough that lengths along the face and along the pad need not be distinguished.

By (a) and (e) the gap is a linear function of x alone,

h = h₁ + ax.   (1)

Here h₁ is the central gap while the pad runs, and a is the tilt angle, positive when the leading edge dips. With the pad at rest and no tangential force on the disc, the asperities carry the load uniformly, q = P, and the gap has the resting value

h₀ = d − P/K.   (2)

The unknowns are h₁, a and the function s(x, y).

2. Force and moment on the disc

The face is pushed upward by the stress q + p = q − s. The balance of vertical forces is therefore ⟨q⟩ = P + ⟨s⟩: the asperities carry the applied load and the suction together. Since ⟨q⟩ = K(d − h₁), subtracting (2) gives

h₁ = h₀ − ⟨s⟩/K,   (3)

and the contact pressure is q = P + ⟨s⟩ − Kax.

Now take moments about the axis through the pivot parallel to y. The forces of the holder act at the pivot and contribute nothing. Count as positive the sense that lowers the leading edge. An upward stress at position x has the lever arm x, because pushing up on the trailing half lowers the leading half. A tangential stress along +x acts at a distance H below the pivot and swings the face downstream, which also lowers the leading edge; its lever arm is +H. If τ is the viscous stress of the slurry on the face along +x, the balance reads

⟨x(q − s)⟩ + H⟨fq + τ⟩ = 0.

From the form of q we have ⟨xq⟩ = −Ka⟨x²⟩ = −KaR²/4. Hence

KaR²/4 = H[f(P + ⟨s⟩) + ⟨τ⟩] − ⟨xs⟩.   (4)

The left side is the restoring moment of the asperities per unit area of the face. On the right stand the moments of asperity friction, of viscous drag and of the suction. The moment about the x direction vanishes by the symmetry in (e).

3. The slurry film

In a thin film the pressure does not vary with z, and the velocity component u along x obeys μ ∂²u/∂z² = ∂p/∂x. Integrating twice, with u = U at z = 0 and u = 0 at z = h, gives

u = U(1 − z/h) + (∂p/∂x) z(z − h)/(2μ).   (5)

The component along y has the same form without the term in U. Integration over the gap gives the volume fluxes per unit width,

Uh/2 − (h³/(12μ)) ∂p/∂x along x,

−(h³/(12μ)) ∂p/∂y along y.

In a steady state the divergence of this flux is zero. With ∂h/∂x = a from (1), we obtain the Reynolds equation

∇·(h³∇p) = 6μUa,   with p = 0 at r = R,   (6)

where ∇ acts in the plane of the pad.

The sign of p follows before we solve anything. At an interior maximum of p we would have ∇p = 0 and ∇²p ≤ 0, so the left side of (6) could not be positive. For a > 0 the right side is positive, and no interior maximum exists. As p vanishes on the rim, p < 0 at every interior point. In terms of the fluxes, the dragged flow Uh/2 grows downstream, and the pressure-driven flow must bring in the difference from the rim.

The viscous stress on the face is −μ ∂u/∂z at z = h. By (5) it is τ = μU/h − (h/2) ∂p/∂x. Because p = 0 on the rim, integration by parts gives ⟨h ∂p/∂x⟩ = −a⟨p⟩ = a⟨s⟩, so that

⟨τ⟩ = μU⟨1/h⟩ − a⟨s⟩/2.   (7)

4. The suction for a given tilt

Introduce ξ = x/R, η = y/R and ρ = r/R, together with

ε = aR/h₁,   σ = 3μUaR²/(2h₁³).   (8)

The number ε is the dip of the leading edge divided by the central gap, and σ is a pressure. Writing s = σw turns (6) into

∇·[(1 + εξ)³∇w] = −4,   with w = 0 at ρ = 1,   (9)

where ∇ now acts on ξ and η. I take ε ≪ 1, expand w = w₀ + εw₁ + ε²w₂ + …, and collect powers of ε. Each order is a Poisson equation with zero boundary value, whose solution is unique, so it suffices to exhibit one.

At order zero, ∇²w₀ = −4. Since ∇²ρ² = 4, the solution is w₀ = 1 − ρ².

At first order,

∇²w₁ = −3∇·(ξ∇w₀) = −3(−4ξ − 2ξ) = 18ξ.

Since ∇²[ξ(1 − ρ²)] = −8ξ, the solution is w₁ = −(9/4)ξ(1 − ρ²).

At second order, ∇²w₂ = −3∇·(ξ∇w₁) − 3∇·(ξ²∇w₀). The two divergences are (−9 + 99ξ² + 9η²)/4 and −8ξ², so

∇²w₂ = (27 − 201ξ² − 27η²)/4.

Try w₂ = (1 − ρ²)(c₀ + c₁ξ² + c₂η²). We have ∇²[ξ²(1 − ρ²)] = 2 − 14ξ² − 2η², and the same with ξ and η exchanged. Matching the constant term and the terms in ξ² and η² gives

−4c₀ + 2c₁ + 2c₂ = 27/4,   14c₁ + 2c₂ = 201/4,   2c₁ + 14c₂ = 27/4.

The last two equations yield c₁ = 115/32 and c₂ = −1/32, and the first then yields c₀ = 3/32. Through second order the suction is

s = σ(1 − ρ²)[1 − (9/4)εξ + ε²(3 + 115ξ² − η²)/32].   (10)

Equation (9) is unchanged when ε and ξ change sign together. The central value and the mean of w therefore contain even powers of ε, and ⟨ξw⟩ contains odd powers. The averages we need are ⟨1 − ρ²⟩ = 1/2 and ⟨ξ²(1 − ρ²)⟩ = ⟨η²(1 − ρ²)⟩ = 1/12. With them (10) gives

s(0) = σ(1 + 3ε²/32 + …),
⟨s⟩ = σ(1/2 + 11ε²/32 + …),
⟨xs⟩ = −(3/16)σεR + …,   (11)

where s(0) is the suction at the centre and the last expression omits terms of order σRε³.

For the drag, ⟨1/h⟩ = (1 + ε²/4 + …)/h₁. By (8) and (11), the leading term of a⟨s⟩/2 is aσ/4 = (3/8)ε²μU/h₁. Equation (7) becomes

⟨τ⟩ = (μU/h₁)(1 − ε²/8 + …).   (12)

5. Tilt and suction when the slurry forces are weak

First leave the slurry terms out of the balances (3) and (4); section 6 gives the conditions for doing so. Then h₁ = h₀ and KaR²/4 = fPH, so the tilt is

a₀ = 4fPH/(KR²).   (13)

It is positive: the leading edge dips, the gap diverges, and by section 3 the pressure is below ambient under the whole disc. The contact pressure becomes q = P(1 − 4fHx/R²). It is least at the trailing edge, x = R, and the full contact required by (b) holds if R > 4fH.

Put (13) and h₁ = h₀ into the definition (8) of σ, and call the result S. To lowest order in ε,

p = −S(1 − r²/R²),   S = 6μUfPH/(Kh₀³).   (14)

This is the result I wanted to give you. The central suction is S, the mean suction is S/2, and the radius does not appear in S. The cancellation has a short explanation. At a given P the friction moment grows as R², while the restoring moment per unit tilt grows as R⁴, so the tilt falls as 1/R². The suction produced by a given tilt grows as R², and the product is constant.

The comparison between radii is made at equal P, H, U and μ on the same pad. If you vary the load, h₀ changes according to (2), and S varies as P/(d − P/K)³. At fixed load, S is proportional to the pivot height and to the speed.

6. The action of the suction on the disc

Now restore the slurry terms. Insert (11) and (12) into (3) and (4), keeping the leading power of ε in each average. Since ⟨xs⟩ = −3σaR²/(16h₁) contains the factor aR², it can be combined with the left side of (4):

h₁ = h₀ − (1/2)σ/K,

(KaR²/4)[1 − (3/4)σ/(Kh₁)] = H[f(P + σ/2) + μU/h₁].   (15)

The tilt and the radius enter through the single combination aR², and by (8) this equals 2σh₁³/(3μU). Eliminating it removes R from the equations. Define λ = σ/S and the three ratios

δ₁ = S/P,   δ₂ = S/(Kh₀),   δ₃ = μU/(fPh₀).

The first line of (15) says that g = h₁/h₀ equals 1 − δ₂λ/2. Divide the second line by fPH, which by (14) equals KSh₀³/(6μU). The result is

λg³[1 − (3/4)δ₂λ/g] = 1 + δ₁λ/2 + δ₃/g.

Substituting for g gives one equation for λ:

λ(1 − δ₂λ/2)²(1 − 5δ₂λ/4) = 1 + δ₁λ/2 + δ₃/(1 − δ₂λ/2).   (16)

None of the three ratios contains R. The pressure σ therefore remains independent of the radius when the slurry forces are included, up to the terms dropped in (15), each of which is of order ε² times one of the ratios.

When the three ratios vanish, (16) has the simple root λ = 1. By the implicit function theorem a single root continues from it for small ratios, and this is the state I consider. To first order the left side of (16) is λ − 9δ₂/4 and the right side is 1 + δ₁/2 + δ₃. Combining this with the central value in (11), we find

s(0) = S[1 + δ₁/2 + 9δ₂/4 + δ₃ + 3ε²/32 + …].   (17)

The tilt follows from (8) as a = a₀λg³, which to first order is a₀(1 + δ₁/2 + 3δ₂/4 + δ₃).

Every correction shown in (17) strengthens the suction. The term δ₁/2 is the added friction from the added contact load. Of the term 9δ₂/4, a part 3δ₂/2 comes from the narrowing of the gap and a part 3δ₂/4 from the moment of the suction, which is stronger on the leading half. The term δ₃ is the viscous drag. The last term comes from the variation of the gap across the disc, and it is the one through which R enters.

Equations (13) and (14) are thus the leading terms under premises (a) to (e) when R > 4fH and when δ₁, δ₂, δ₃ and ε are all small compared with 1. To leading order ε = 4fPH/(KRh₀). The condition on δ₁ gives "weak suction" its meaning: 6μUfH/(Kh₀³) ≪ 1.

7. What the taps determine

Along the diameter y = 0, equation (10) to first order in ε is s = σ(1 − ξ²)(1 − 9εξ/4). Its derivative vanishes where −2ξ − 9ε/4 = 0, to the same order. The greatest suction therefore lies upstream of the centre, at

x = −9εR/8 = −9aR²/(8h₁).   (18)

This position also depends on tilt and radius through aR², and so at this order it is the same for all radii.

Take two taps on this diameter at x = −ℓ and x = +ℓ, and form the difference of their readings divided by the sum. The factor σ(1 − ξ²) cancels, leaving

Γ = [s(−ℓ) − s(ℓ)]/[s(−ℓ) + s(ℓ)] = 9aℓ/(4h₁).

This ratio gives you a/h₁, while the central tap gives a/h₁³ through (8). Solving the two relations, with relative errors of order ε², we obtain

h₁ = R √[2μUΓ/(3ℓ s(0))],   a = 4Γh₁/(9ℓ).   (19)

Neither f nor K appears in (19). Three taps thus determine the gap and the tilt from the film equation alone, and you can compare that tilt with the one the moment balance predicts.

8. Numbers for your disc

Take the stainless steel disc of diameter 100 mm, with its pivot at H = 10 mm, loaded to P = 20 kPa on a pad moving at U = 0.3 m/s. The disc is rigid by (a), so no property of steel enters. For the pad and slurry I assume the model values K = 2 kPa/μm, d = 60 μm, f = 0.4 and μ = 0.002 Pa·s. The results below belong to this model.

The resting gap (2) is h₀ = 50 μm. The length 4fH = 16 mm is less than R, as full contact requires. Equation (13) gives a tilt a₀ = 6.40 × 10⁻⁵ rad, which lowers the leading edge by 3.20 μm relative to the centre. Equation (14) gives the central suction

S = 1.152 kPa.

The three ratios are δ₁ = 0.0576, δ₂ = 0.0115 and δ₃ = 0.00150. The root of (16) is λ = 1.061, from which σ = 1.222 kPa, h₁ = 49.7 μm, a = 6.67 × 10⁻⁵ rad and ε = 0.0671. All four expansion parameters are below one tenth. The contact pressure falls from 27.3 kPa at the leading edge to 13.9 kPa at the trailing edge, so contact is maintained in the coupled state too.

For five taps on the diameter along the motion, the list gives the suction first from the leading result (14), then from (10) with the coupled values of σ and ε.

x = −40 mm:   0.415 kPa,   0.498 kPa
x = −20 mm:   0.968 kPa,   1.092 kPa
x = 0:   1.152 kPa,   1.223 kPa
x = +20 mm:   0.968 kPa,   0.968 kPa
x = +40 mm:   0.415 kPa,   0.392 kPa

The coupled central suction exceeds S by 6.1 percent, of which the terms written out in (17) account for 5.7 percentage points. By (18) the greatest suction lies 3.8 mm upstream of the centre. The pair of taps at ℓ = 20 mm gives Γ = 0.0602, and (19) returns from it a gap of 49.6 μm and a tilt of 6.64 × 10⁻⁵ rad, both within one percent of the values that produced the readings. In this model your central tap reads 1.22 kPa below ambient, which is 6.1 percent of the applied pressure.